# How Many Amorphous Cells Are Needed to Count Band-Tail States?

An amorphous oxide semiconductor has no sharp band edge. Disorder in the atomic positions pulls some states out of the conduction band and localizes them just below it, and these tail states trap electrons in a thin-film transistor. A simulation of the tail builds a small periodic cell of amorphous material, computes its electronic levels, and repeats this for many independently generated cells. One cell of 12 nm³ holds about a thousand atoms, which seems a generous sample. Yet tail states are so rare that most such cells contain none. How many cells does a useful spectrum require?

## The estimate on the back of an envelope

Take a tail density $N_t=2\times10^{18}$ cm⁻³ and a cell volume $V=12$ nm³. Since 1 nm is $10^{-7}$ cm, 1 nm³ is $10^{-21}$ cm³, and the mean number of tail states per cell is

$$
\mu=N_tV=(2\times10^{18})(12\times10^{-21})=0.024 .
$$

About one cell in forty holds a tail state. An expected total of 100 states needs

$$
M=\frac{100}{0.024}\approx4167
$$

cells, or roughly 4000. If the states occur independently, a count of 100 fluctuates by about $\sqrt{100}=10$, which is ten percent of the count.

The volume must be read with care. A cube with an edge of 12 nm has a volume of 1728 nm³, and 29 such cells would suffice. Here the volume itself is 12 nm³, so the edge of a cubic cell is 2.29 nm.

## The controlled derivation

**The density.** Let $E\ge0$ be the depth of a state below the band edge, and let the tail be exponential, $g(E)=g_0e^{-E/E_U}$, where $E_U$ is the Urbach energy. Integration over all depths gives

$$
N_t=\int_0^\infty g_0e^{-E/E_U}\,dE
=g_0\left[-E_Ue^{-E/E_U}\right]_0^\infty=g_0E_U .
$$

With $g_0=10^{20}$ cm⁻³ eV⁻¹ and $E_U=0.020$ eV this is $2\times10^{18}$ cm⁻³. A "state" here means one localized spatial orbital, whatever its occupation.

**The fluctuation.** For amorphous Ga₂O₃ with a mass density of 5 g/cm³, a cell of 12 nm³ contains $A=965$ atoms. Suppose that each atom is the centre of a tail state with the same small probability $p=\mu/A$, independently of the others. Let $s_i$ be 1 if atom $i$ is such a centre and 0 otherwise. Because $s_i^2=s_i$,

$$
\langle s_i\rangle=p,\qquad
\mathrm{Var}(s_i)=\langle s_i^2\rangle-\langle s_i\rangle^2=p-p^2=p(1-p).
$$

Variances of independent quantities add. The count $K$ in $M$ independent cells, with $MA$ atoms in all, therefore has

$$
\langle K\rangle=MAp=M\mu,\qquad
\mathrm{Var}(K)=MAp(1-p)=M\mu(1-p).
$$

Here $p=0.024/965\approx2.5\times10^{-5}$, so the factor $1-p$ can be dropped. The relative standard deviation is

$$
\varepsilon=\frac{\sqrt{\mathrm{Var}(K)}}{\langle K\rangle}
\approx\frac{\sqrt{M\mu}}{M\mu}=\frac1{\sqrt{M\mu}} .
$$

The estimated density $K/(MV)$ has the same relative error, since $M$ and $V$ are known. Squaring and solving for $M$ gives

$$
M=\frac1{\mu\varepsilon^2}=\frac1{N_tV\varepsilon^2},
\qquad
MV=\frac1{N_t\varepsilon^2}.
$$

The second form shows what the counting error fixes: the total sampled volume, here about 50,000 nm³, and not the number of cells. Halving the error requires four times the volume.

**The full distribution.** Convolving the binomial law of one cell with itself gives the distribution of the total without the approximation $1-p\approx1$. For 4167 cells the mean is 100.01 and the relative error 9.999 percent. For 4000 cells they are 96 states and 10.2 percent, so the rounded figure is adequate. The fraction of empty cells is $(1-p)^A\approx e^{-\mu}$, or 97.6 percent.

## Expecting 100 states and obtaining them

An expected count of 100 is not a guaranteed one. With 4167 cells the chance of finding at least 100 states is 51 percent. To raise it to 95 percent, the mean $\lambda=M\mu$ must lie above 100 by a margin. In the normal approximation, with half a unit allowed for the discreteness of the count,

$$
\lambda-1.645\sqrt{\lambda}\approx99.5 .
$$

This is a quadratic equation for $\sqrt\lambda$. Its positive root is $\sqrt\lambda\approx10.83$, so $\lambda\approx117$. The full distribution gives 4875 cells, which corresponds to $4875\times0.024=117$ states.

## When the states are not independent

Let the variance of the count in one cell be $F\mu$ instead of $\mu$. The cells remain independent, so the total variance is $MF\mu$, and

$$
\varepsilon=\frac{\sqrt{MF\mu}}{M\mu}=\sqrt{\frac{F}{M\mu}} .
$$

Two cases show how $F$ arises.

If $N_t$ counts both spin states of each orbital, the states arrive in pairs. Then $K=2Q$, where the number of orbitals $Q$ has mean and variance $M\mu/2$. Hence $\mathrm{Var}(K)=4(M\mu/2)=2M\mu$ and $F=2$. The same 4167 cells now give an error of 14.1 percent, and ten percent requires twice as many cells. The convention behind a quoted tail density therefore matters.

If some cells are more disordered than others, the expected count $\Lambda$ itself varies from cell to cell, with mean $\mu$ and standard deviation $c\mu$. For a given $\Lambda$ the count has variance $\Lambda$. The total variance is the mean of this variance plus the variance of the mean:

$$
\mathrm{Var}(n)=\langle\Lambda\rangle+\mathrm{Var}(\Lambda)
=\mu+c^2\mu^2,\qquad F=1+\mu c^2 .
$$

Inserting $F$ into the error gives

$$
\varepsilon^2=\frac1{M\mu}+\frac{c^2}{M}.
$$

The first term depends on the number of states and the second on the number of cells. With $c=0.5$, the 4167 small cells have an error of 10.03 percent. Fifty cells of 1000 nm³ have the same expected count but an error of 12.2 percent. This comparison holds $c$ fixed. If the density varies over distances much shorter than the cell edge, averaging makes $c$ smaller in the larger cell.

## What 100 states can tell

The depths in an exponential tail have mean $E_U$. Their mean square is

$$
\langle E^2\rangle=\frac1{E_U}\int_0^\infty E^2e^{-E/E_U}\,dE=2E_U^2,
$$

so their variance is $2E_U^2-E_U^2=E_U^2$. The average of $n$ independent depths has standard deviation $E_U/\sqrt n$. One hundred states thus fix the Urbach energy to about ten percent, provided that the tail really is exponential and the band edge is known. Random surveys with a mean count of 100 gave 9.9 percent.

The deep end of the spectrum is much less certain. The fraction of states deeper than $3E_U=60$ meV is $e^{-3}\approx0.050$, which leaves about five states and a relative error of $1/\sqrt5\approx45$ percent. The surveys gave 44 percent.

## Does the state fit into the cell?

The counting argument assumes that a cell can display the tail states of the extended material. Outside the region that binds it, a spherically symmetric state $\psi=u(r)/r$ of depth $E$ obeys

$$
-\frac{\hbar^2}{2m}u''=-Eu
\quad\Longrightarrow\quad
u\propto e^{-r/\xi},\qquad \xi=\frac{\hbar}{\sqrt{2mE}} .
$$

The growing exponential is rejected because the state must be normalizable. For $m=0.3\,m_e$ and $E=20$ meV, $\xi=2.52$ nm. This exceeds the cell edge of 2.29 nm, so the state overlaps strongly with its own periodic images.

A model well shows the consequence. A Gaussian well of range 0.70 nm and depth 0.93 eV, standing alone, binds one electron by 20 meV. When the well is repeated periodically, the level becomes a band. Its spread is measured here between the lowest even states at the centre and at the corner of the Brillouin zone, with energies relative to the edge of the free continuum:

| Cell edge | Zone centre | Zone corner | Spread |
|---|---:|---:|---:|
| 2.29 nm | −180 meV | 288 meV | 468 meV |
| 10 nm | −21.9 meV | −18.5 meV | 3.4 meV |

In the small cell the spread is 23 times the true binding energy. A free electron with no wells at all would have about 720 meV at this zone corner, so the level behaves as a nearly free band and not as a localized state. At such energies a constant effective mass is only a rough guide, so the value of 468 meV belongs to the model. In this model, a calculation at the zone centre places the level 180 meV below the free continuum instead of 20 meV. Of these 180 meV, 148 meV are the mean potential of the closely packed wells. For shallow conduction-tail states, 4000 cells of 12 nm³ are therefore a correct answer to the counting question and an unsuitable set of cells. More cells of the same size would reduce the random error and leave this one unchanged.

The 10 nm cell has $\mu=2$, so 50 cells give the same expected count of 100. The total number of atoms is also the same, about four million. The computing cost is not. If the time per cell grows as the cube of the number of atoms, a volume ratio of $r=1000/12\approx83$ multiplies the total time by $r^3/r=r^2\approx7000$.

Even the larger cell has a limit. Since $\xi\propto E^{-1/2}$, a state only 5 meV deep has $\xi\approx5.0$ nm, half the cell edge. In an exponential tail, a fraction $1-e^{-1}\approx63$ percent of the states are shallower than $E_U$. If only states deeper than $E_U$ are accepted as resolved, 50 cells supply about 37 of them, with an error of 16 percent. Collecting 100 takes $50e\approx136$ cells.

Within the model, the small cell does suit states that are compact enough. If all lengths of the model, including the range of the well, shrink by the factor $10/2.29$, all energies grow by its square. The 2.29 nm cell then treats a state of depth $20\times(10/2.29)^2\approx380$ meV as well as the 10 nm cell treats one of 20 meV. "As well" means the same ratio of spread to depth, about 17 percent, which is now 64 meV. This depth is 19 Urbach energies below the edge, where the present tail has practically no states. The scaled well has a range of 0.16 nm and a depth of about 18 eV. It is the size of a chemical bond, where an effective-mass description no longer applies, so this scaling is a property of the model and not a prediction for deep states of a real oxide. The range of the well matters too. If it stays at 0.70 nm and the well is only made deeper, a state bound by 380 meV still has a spread of about 240 meV in the small cell. The spread falls to about 100 meV only when the state is bound by 1 eV.

## The model beside a real film

The mass density and electron mass are rough values for Ga₂O₃. The tail parameters are assumed for illustration and are not measurements of a particular film; the tail density depends on how a film is deposited and annealed. Because $M\propto1/N_t$, a tenfold lower density would require about 42,000 small cells, and a tenfold higher one about 420. The assumption of isolated states is also imperfect. The length $N_t^{-1/3}$ is 7.9 nm, or 3.1 decay lengths at $E=E_U$. For randomly placed states, however, the mean distance to the nearest neighbour is only $0.554\,N_t^{-1/3}\approx4.4$ nm, or 1.7 decay lengths, so neighbouring shallow states can mix when their energies are close. At 300 K the thermal energy is 26 meV, larger than $E_U$. In this static model it changes which states are occupied, not how many there are, but a measurement that senses trapped charge does not count states directly. Finally, a simulated melt is cooled far faster than a real film is formed. Any resulting bias in $N_t$ is a systematic error. It is separate from the ten percent counting error, and simulating more cells in the same way does not reduce it.

The main values used here are collected in the numerical output below.

## Computed values

```
tail density at band edge: 1.0e+20 cm^-3 eV^-1
Urbach energy: 20.0 meV
total tail density: 2.00e+18 cm^-3
cell volume: 12.0 nm^3
cell edge: 2.289 nm
mean tail states per cell: 0.0240
cells for ten percent error: 4167
total sampled volume: 50004 nm^3
mean total count: 100.01 states
exact relative error: 9.999 percent
mean count in 4000 cells: 96.00 states
error with 4000 cells: 10.21 percent
empty cells: 97.63 percent
chance of at least 100 states: 51.4 percent
cells for 95 percent chance of 100 states: 4875
cells if 12 nm were the cube edge: 29
mass density: 5.0 g/cm3
atoms per cell: 965
atoms in all cells: 4.021e+06
error if states come in spin pairs: 14.14 percent
relative spread of local density: 50 percent
uneven density, small cells: 10.03 percent
uneven density, large cells: 12.25 percent
Urbach energy error, surveys: 9.89 percent
mean count deeper than 60 meV: 4.97 states
error of that deep count: 44.2 percent
electron mass: 0.30 m_e
decay length at Urbach depth: 2.520 nm
model well range: 0.70 nm
model well depth: 0.9316 eV
small cell, zone-centre energy: -180.0 meV
small cell, zone-corner energy: 288.1 meV
small cell, image-coupling width: 468.1 meV
large cell edge: 10.0 nm
large cell, zone-centre energy: -21.90 meV
large cell, zone-corner energy: -18.53 meV
large cell, image-coupling width: 3.37 meV
mean tail states per large cell: 2.00
large cells for ten percent error: 50
atoms per large cell: 8.04e+04
typical spacing of tail states: 7.94 nm
spacing divided by decay length: 3.15
thermal energy at 300 K: 25.85 meV
```
